# Butcher's equal-areas rule for a steady Gunn domain

A dipole domain that drifts without changing shape, with a constant diffusion coefficient, travels at the drift velocity of the electrons outside it. Its peak field $E_{\max}$ follows from the outside field $E_R$ through

$$\int_{E_R}^{E_{\max}}\left[v(E)-v(E_R)\right]dE=0 .$$

On a plot of $v$ against $E$, the area between the curve $v(E)$ and the horizontal line $v=v(E_R)$, taken from $E_R$ to $E_{\max}$, is then the same above the line as below it. This page derives the rule and applies it to a model of n-type GaAs.

## Premises and conventions

1. All quantities depend on one coordinate $x$ and on time $t$. Electrons drift towards $+x$, and $e>0$ is the elementary charge.
2. $E>0$ is the magnitude of the electric field, which points towards $-x$.
3. The donor density $n_0$ is uniform and fully ionised. The electron density is $n>0$, and holes and traps are absent.
4. The drift velocity $v(E)$ is a smooth function of the local, instantaneous field. The diffusion coefficient $D>0$ is constant.
5. The permittivity is $\varepsilon=\varepsilon_r\varepsilon_0$.
6. The domain is steady: $n$ and $E$ depend only on $y=x-ut$, with constant speed $u$. Stability against perturbations is a separate question and is not treated here.
7. Far from the domain on both sides, $E\to E_R$, $n\to n_0$ and $dn/dy\to0$. In between, $E$ rises to a single maximum $E_{\max}$ and falls again, with $n\neq n_0$ on each flank.

Write $v_R=v(E_R)$.

## Step 1: equations in the moving frame

The field component along $+x$ is $-E$ and the charge density is $e(n_0-n)$. Gauss's law therefore reads

$$\frac{dE}{dy}=\frac{e}{\varepsilon}(n-n_0). \tag{1}$$

Hence $n>n_0$ where the field rises with $y$, and $n<n_0$ where it falls. The accumulation layer is at the rear of the domain and the depletion layer at the front.

The particle flux is $nv-D\,\partial n/\partial x$, so continuity gives

$$\frac{\partial n}{\partial t}+\frac{\partial}{\partial x}\left(nv-D\frac{\partial n}{\partial x}\right)=0 .$$

For functions of $y$, $\partial/\partial t=-u\,d/dy$ and $\partial/\partial x=d/dy$. Thus

$$\frac{d}{dy}\left[n(v-u)-D\frac{dn}{dy}\right]=0 .$$

The bracket is constant, and its value far away is $n_0(v_R-u)$. Therefore

$$D\frac{dn}{dy}=n\,[v(E)-u]-n_0(v_R-u). \tag{2}$$

## Step 2: density as a function of field

On each flank $E$ is strictly monotonic in $y$, so $n$ can be treated as a function of $E$. With $dn/dy=(dn/dE)(dE/dy)$, equations (1) and (2) give, after division by $n$,

$$\frac{eD}{\varepsilon}\,\frac{n-n_0}{n}\,\frac{dn}{dE}=v(E)-u-\frac{n_0}{n}(v_R-u).$$

Set $s=n/n_0$ and define

$$G(s)=\int_1^s\left(1-\frac1r\right)dr=s-\ln s-1 .$$

Integration from $E_R$, where $s=1$, gives on either flank

$$\frac{e n_0D}{\varepsilon}\,G\!\left(\frac{n}{n_0}\right)=\int_{E_R}^{E}\left[v(E')-u-\frac{n_0}{n(E')}(v_R-u)\right]dE'. \tag{3}$$

## Step 3: the domain speed

At the field maximum $dE/dy=0$, so (1) gives $n=n_0$, and $G=0$. Let $n_+(E)>n_0$ be the density on the rear flank and $n_-(E)<n_0$ that on the front flank. Applying (3) up to $E_{\max}$ on each flank gives

$$\int_{E_R}^{E_{\max}}(v-u)\,dE=(v_R-u)\int_{E_R}^{E_{\max}}\frac{n_0}{n_\pm}\,dE .$$

The left side is the same for both signs. Subtracting the two relations leaves

$$(v_R-u)\int_{E_R}^{E_{\max}}\left(\frac{n_0}{n_-}-\frac{n_0}{n_+}\right)dE=0 .$$

The integrand is positive throughout the interior of the interval, so the integral cannot vanish. Hence

$$\boxed{u=v_R=v(E_R)}$$

## Step 4: the equal-areas rule

With $u=v_R$, equation (3) becomes

$$\frac{n}{n_0}-\ln\frac{n}{n_0}-1=\frac{\varepsilon}{e n_0D}\int_{E_R}^{E}\left[v(E')-v_R\right]dE'. \tag{4}$$

At $E=E_{\max}$ the left side is zero, which gives

$$\boxed{\int_{E_R}^{E_{\max}}\left[v(E)-v_R\right]dE=0} \tag{5}$$

Neither $n_0$, $D$ nor $\varepsilon$ appears in (5). At fixed $E_R$ and fixed $v(E)$, these quantities change the density profile but not the peak field.

Differentiating (5) with respect to $E_R$ gives

$$\frac{dE_{\max}}{dE_R}=\frac{v'(E_R)\,(E_{\max}-E_R)}{v(E_{\max})-v_R}. \tag{6}$$

If $v'(E_R)>0$ and $v(E_{\max})<v_R$, this slope is negative: a higher outside field belongs to a lower peak field.

## Step 5: from the rule back to a profile

Suppose that $v'(E_R)>0$, that (5) holds with $v(E_{\max})<v_R$, and that the integral in (4) is positive for $E_R<E<E_{\max}$. A domain can then be constructed.

Since $G'(s)=1-1/s$, $G$ falls from infinity to zero on $0<s<1$ and rises from zero to infinity for $s>1$. Each intermediate field therefore has one density above $n_0$ and one below it. These are the rear and front flanks, and integrating (1) places them in space.

**Near the peak.** $G\approx(s-1)^2/2$ close to $s=1$, while the integral in (4) vanishes linearly at $E_{\max}$. Thus $|n-n_0|\propto\sqrt{E_{\max}-E}$, and the peak is reached within a finite distance. From (2), $dn/dy$ tends to $n_0[v(E_{\max})-v_R]/D$ from both sides, so the flanks join smoothly.

**In the tails.** The integral is approximately $v'(E_R)(E-E_R)^2/2$. Combining (4) with (1) gives

$$\frac{dE}{dy}\approx\pm\frac{E-E_R}{\ell},\qquad \ell=\sqrt{\frac{\varepsilon D}{e n_0v'(E_R)}} . \tag{7}$$

The field approaches $E_R$ exponentially on both sides, as premise 7 requires.

## Step 6: Kroemer's fourth-power velocity curve

Take

$$v(E)=\frac{\mu E+v_s(E/E_0)^4}{1+(E/E_0)^4},$$

with positive $\mu$, $v_s$ and $E_0$. Define $\xi=E/E_0$, $a=v_s/(\mu E_0)$ and $w=v/(\mu E_0)$. Then

$$w(\xi)=a+\frac{\xi-a}{1+\xi^4},\qquad \frac{dw}{d\xi}=\frac{1+4a\xi^3-3\xi^4}{(1+\xi^4)^2}. \tag{8}$$

The numerator of the derivative starts at 1, increases up to $\xi=a$, and then decreases to $-\infty$. It has one positive zero $\xi_p$, and $\xi_p>a$. The velocity therefore rises to a single peak and then falls towards $v_s$.

This fixes the permitted outside fields, with $\xi_R=E_R/E_0$ and $w_R=w(\xi_R)$:

- **If $\xi_R\le a$,** then $w>w_R$ at every higher field. The area never returns to zero.
- **If $\xi_R\ge\xi_p$,** then $w<w_R$ at every higher field. The right side of (4) would be negative, although its left side cannot be.
- **If $a<\xi_R<\xi_p$,** then $w_R>a$. The curve first lies above $w_R$, crosses it once at $\xi_2>\xi_p$, and stays below it. The area grows up to $\xi_2$ and then decreases without bound, so it returns to zero at one field $\xi_m>\xi_2$.

The condition for a domain is thus $v_s/\mu<E_R<E_0\xi_p$.

For the area itself, an antiderivative of $(\xi-a)/(1+\xi^4)$ is

$$P(\xi)=\frac{\arctan\xi^2}{2}-a\left[\frac{1}{4\sqrt2}\ln\frac{\xi^2+\sqrt2\,\xi+1}{\xi^2-\sqrt2\,\xi+1}+\frac{\arctan(\sqrt2\,\xi+1)+\arctan(\sqrt2\,\xi-1)}{2\sqrt2}\right].$$

Rule (5) becomes one equation for $\xi_m=E_{\max}/E_0$:

$$P(\xi_m)-P(\xi_R)=(w_R-a)(\xi_m-\xi_R),\qquad \xi_m>\xi_2. \tag{9}$$

## Numerical illustration: a GaAs model

The static dielectric constant is 12.87, a compiled value for GaAs at 300 K (Rakita 2019). The assumed transport parameters are $\mu=$ 8000 cm²/(V s), $v_s=$ 8 × 10⁶ cm/s, $E_0=$ 4000 V/cm and $D=$ 200 cm²/s. The donor density is set to 10¹⁵ cm⁻³ and the outside field to 1500 V/cm. The results below belong to this model.

First, check the permitted range. Here $a=$ 0.250, and the zero of the numerator in (8) is $\xi_p=$ 0.859. Domains require an outside field between 1000 and 3440 V/cm, and the chosen $E_R$ lies inside this range.

Next, $\xi_R=$ 0.375 and $w_R=$ 0.373. The second crossing is at $\xi_2=$ 1.87, and equation (9) gives $\xi_m=$ 4.52. Between $\xi_R$ and $\xi_m$, the areas above and below the line $w=w_R$ are each 0.221 in units of $\mu E_0^2$.

The density is furthest from $n_0$ at $\xi_2$, where the area is largest. Equation (4) there reads

$$s-\ln s-1=\frac{\varepsilon\mu E_0^2}{e n_0D}\int_{\xi_R}^{\xi_2}(w-w_R)\,d\xi ,$$

with the right side equal to 1.01. Its two roots are $s=$ 3.16 and $s=$ 0.157.

| Quantity | Value |
|---|---|
| Domain speed $u=v(E_R)$ | 1.19 × 10⁷ cm/s |
| Peak field $E_{\max}$ | 1.81 × 10⁴ V/cm |
| Drift velocity at the peak field | 8.33 × 10⁶ cm/s |
| Highest density, rear flank | 3.16 × 10¹⁵ cm⁻³ |
| Lowest density, front flank | 1.57 × 10¹⁴ cm⁻³ |
| Tail length $\ell$ | 136 nm |
| Slope $dE_{\max}/dE_R$ | −35.2 |

Electrons at the peak field drift more slowly than the domain moves. The negative slope means that a small increase in the outside field lowers the peak field of the corresponding steady domain.